# Why a Narrow Resonance Lowers Andreev Energies Far Below the Gap

## What goes wrong

A junction whose normal-state transmission is one at the Fermi level might be assigned the Andreev energy $\Delta|\cos(\phi/2)|$, where $\Delta$ is the gap and $\phi$ the phase difference. If the transmission comes from a narrow resonant level, this can be wrong by a factor of ten. For a gap of 1.5 meV and a resonance of half-width 0.15 meV, the assigned energy at $\phi=0$ is 1.5 meV, whereas the pole equation gives 0.137 meV. A spectroscopy range, an operating temperature or a microwave frequency chosen from the first number could be unsuitable for the actual state.

The height of a transmission peak does not say how fast the scattering changes with energy. The bound state probes electrons and holes at $\pm E$, not at the Fermi level alone, and a narrow level scatters them differently there. Its width then sets the main energy scale, and the gap enters as a correction.

## Model and normal-state width

Take one spin-degenerate level at energy $\varepsilon_0$, measured from the Fermi level, without charging energy. It is coupled by amplitudes $t_L,t_R$ to two s-wave leads of equal gap and constant normal density of states $\nu$ per spin. The leads are in equilibrium at the same chemical potential. Define

$$\Gamma_j=2\pi\nu|t_j|^2,\qquad \gamma=\frac{\Gamma_L+\Gamma_R}{2}.$$

With the leads normal, the level self-energy is $\sum_j\nu|t_j|^2\int d\xi/(E-\xi+i0)=-i\gamma$: the real part cancels in a wide symmetric band. If $a_j$ and $b_j$ are incoming and outgoing amplitudes normalized to unit flux, the level amplitude $d$ obeys

$$(E-\varepsilon_0+i\gamma)d=\sum_j\sqrt{\Gamma_j}\,a_j,\qquad b_j=a_j-i\sqrt{\Gamma_j}\,d.$$

The factors $\sqrt{\Gamma_j}$ conserve flux: $\sum_j(|b_j|^2-|a_j|^2)=2\gamma|d|^2+2\,\mathrm{Im}\sum_j\sqrt{\Gamma_j}a_j^*d$, and the first equation makes the last term $-2\gamma|d|^2$. Eliminating $d$ gives

$$S_{ij}(E)=\delta_{ij}-\frac{i\sqrt{\Gamma_i\Gamma_j}}{E-\varepsilon_0+i\gamma},\qquad
T(E)=\frac{\Gamma_L\Gamma_R}{(E-\varepsilon_0)^2+\gamma^2}.$$

Thus $\gamma$ is the half-width at half maximum. For $\Gamma_L=\Gamma_R$ and $\varepsilon_0=0$, $T(0)=1$ whatever the value of $\gamma$.

## The full pole equation

Use the Nambu pair $(d_\uparrow,d_\downarrow^\dagger)$ and lead phases $\phi_L=\phi/2$, $\phi_R=-\phi/2$. A lead state of normal energy $\xi$ has the Hamiltonian

$$h_j=\xi\tau_z+\Delta\tau_j,\qquad
\tau_j=\begin{pmatrix}0&e^{i\phi_j}\\e^{-i\phi_j}&0\end{pmatrix}.$$

Since $\tau_z$ and $\tau_j$ anticommute, $h_j^2=\xi^2+\Delta^2$, so $(E-h_j)^{-1}=(E+h_j)/(E^2-\xi^2-\Delta^2)$. The tunnelling matrix is $t_j\tau_z$, because holes carry the opposite sign. Multiplying by $\tau_z$ on both sides reverses the sign of $\tau_j$. Inside the gap set

$$X=\sqrt{\Delta^2-E^2}>0 .$$

The term odd in $\xi$ integrates to zero, and $\int d\xi/(\xi^2+X^2)=\pi/X$. Hence

$$\Sigma_j=-\nu|t_j|^2\int d\xi\,\frac{E+\xi\tau_z-\Delta\tau_j}{\xi^2+X^2}
=-\frac{\Gamma_j}{2X}(E-\Delta\tau_j),$$

$$G^{-1}=E\left(1+\frac{\gamma}{X}\right)-\varepsilon_0\tau_z-\frac{\Delta}{X}\sum_j\frac{\Gamma_j}{2}\tau_j .$$

The leads do two things: they induce pairing on the level, and they multiply $E$ by $1+\gamma/X$, because part of the state lies in the leads.

A bound state requires $\det G^{-1}=0$. The squared modulus of the summed off-diagonal coupling is

$$A^2=\frac{|\Gamma_Le^{i\phi/2}+\Gamma_Re^{-i\phi/2}|^2}{4}
=\frac{(\Gamma_L-\Gamma_R)^2}{4}+\Gamma_L\Gamma_R\cos^2\frac{\phi}{2}.$$

Multiplying the determinant by $X^2$ gives

$$E^2(X+\gamma)^2=\varepsilon_0^2X^2+\Delta^2A^2. \tag{1}$$

Now insert $E^2=\Delta^2-X^2$. The left side becomes

$$\Delta^2X^2+2\gamma\Delta^2X+\gamma^2\Delta^2-X^4-2\gamma X^3-\gamma^2X^2 .$$

Move everything to one side and use $\gamma^2-A^2=\Gamma_L\Gamma_R\sin^2(\phi/2)$:

$$X^4+2\gamma X^3+(\gamma^2+\varepsilon_0^2-\Delta^2)X^2-2\gamma\Delta^2X-\Delta^2\Gamma_L\Gamma_R\sin^2\frac{\phi}{2}=0. \tag{2}$$

For $\sin(\phi/2)\ne0$ the coefficient signs are $+,+,?,-,-$. Whatever the middle sign, they change once, so by Descartes' rule there is one positive root. The energy is then

$$E=\frac{\sqrt{\varepsilon_0^2X^2+\Delta^2A^2}}{X+\gamma}, \tag{3}$$

together with its partner $-E$. The two merge at zero if $\varepsilon_0=A=0$.

At $\phi=0$ a factor $X$ splits off, and the remaining cubic again has one positive root. The root $X=0$ is not a bound state. Before multiplication by $X^2$, the determinant at $\phi=0$ is $E^2(1+2\gamma/X)-\gamma^2-\varepsilon_0^2$, which diverges at the gap edge instead of vanishing.

As a check, the level and discretized superconducting leads were diagonalized directly for five sets with widths from $0.1\Delta$ to $\Delta$, detunings from 0 to $0.5\Delta$ and phases from 0 to 2.5 rad. The largest difference from equation (3) was $5\times10^{-7}\Delta$.

## On resonance

For $\varepsilon_0=0$ and $\Gamma_L=\Gamma_R=\gamma$, write $c=|\cos(\phi/2)|$. Then $A=\gamma c$, and the positive root of equation (1) obeys

$$E(X+\gamma)=\gamma\Delta c,\qquad\text{or}\qquad E=\Delta c\,\frac{\gamma}{X+\gamma}. \tag{4}$$

The fraction is the reduction that the assigned value $\Delta c$ misses. It is small when $\gamma\ll X$.

At $\phi=0$, equation (4) reads $EX=\gamma(\Delta-E)$. Squaring gives $E^2(\Delta-E)(\Delta+E)=\gamma^2(\Delta-E)^2$. The bound state has $E<\Delta$, so one factor $\Delta-E$ may be divided out:

$$E^3+\Delta E^2+\gamma^2E-\gamma^2\Delta=0,\qquad
\gamma=E\sqrt{\frac{\Delta+E}{\Delta-E}}. \tag{5}$$

The second form gives the width from a measured energy without solving a cubic. Setting $E=\Delta/2$ gives $\gamma=\sqrt3\,\Delta/2=0.866\Delta$. Even a half-width close to the gap therefore leaves the state at only half the gap.

**Narrow level, $\gamma\ll\Delta$.** Then $E\ll\Delta$ and $X\simeq\Delta-E^2/(2\Delta)$. Keeping $X=\Delta$ in equation (4) gives

$$E\simeq\frac{\gamma c}{1+\gamma/\Delta}. \tag{6}$$

The reduction of $X$ adds $\gamma^3c^3/(2\Delta^2)$ at leading order. If $\Delta$ grows without limit at fixed $\gamma$, $E$ tends to $\gamma c$: the lead quasiparticles become inaccessible, but the induced pairing stays finite.

With detuning or unequal widths, $X\simeq\Delta$ in equation (3) gives

$$E\simeq\frac{\sqrt{\varepsilon_0^2+A^2}}{1+\gamma/\Delta},\qquad \gamma,|\varepsilon_0|\ll\Delta. \tag{7}$$

**Wide level, $\gamma\gg\Delta$.** At $\phi=0$, put $E\simeq\Delta$ in every factor of $E^2(\Delta+E)=\gamma^2(\Delta-E)$ except the difference. This gives $\Delta-E\simeq2\Delta^3/\gamma^2$. For $0<\phi<\pi$, expand equation (4) in $X/\gamma$ and use $X\simeq\Delta\sin(\phi/2)$:

$$E\simeq\Delta\cos\frac{\phi}{2}\left(1-\frac{\Delta}{\gamma}\sin\frac{\phi}{2}\right).$$

This needs $\sin(\phi/2)\gg\Delta/\gamma$; nearer to zero phase, the shift of $X$ itself matters.

A formula for imperfect, energy-independent transmission also follows. For $\gamma\gg\Delta$, replace $X+\gamma$ by $\gamma$ in equation (1) while keeping $\varepsilon_0/\gamma$ finite. Then $E^2(\gamma^2+\varepsilon_0^2)=\Delta^2(\varepsilon_0^2+A^2)$, or

$$E=\Delta\sqrt{1-T(0)\sin^2(\phi/2)}.$$

For a level at or near the Fermi level, this form requires a resonance wide compared with the gap. Unit transmission does not supply that condition.

## Why the width takes over

The cause is clearest at $\phi=0$ on resonance, where the even and odd combinations of the leads scatter separately. The odd one does not reach the level and has $S=1$. The even one has

$$S_e(E)=1-\frac{2i\gamma}{E+i\gamma}=\frac{E-i\gamma}{E+i\gamma}=-e^{2i\delta},\qquad \delta=\arctan\frac{E}{\gamma}.$$

A hole at excitation energy $E$ scatters with $S_e^*(-E)$, which is also $-e^{2i\delta}$. The electron and hole passages together contribute the phase $4\delta$.

The Andreev phase follows from the decaying wave in a lead. For an electron component $u\propto e^{-\kappa x}$ moving into the lead at the Fermi velocity $v_F$, with $\hbar v_F\kappa=X$, the linearized equation is $Eu=iXu+\Delta v$, where $v$ is the hole component. Hence

$$\frac{v}{u}=\frac{E-iX}{\Delta}=e^{-i\arccos(E/\Delta)} .$$

For an incoming hole, the electron component moves away from the lead and the velocity sign changes: $Eu=-iXu+\Delta v$. Then $u/v=\Delta/(E+iX)=(E-iX)/\Delta$, the same factor. A closed round trip needs $4\delta-2\arccos(E/\Delta)=2\pi n$. For $0<E<\Delta$ the left side lies between $-\pi$ and $2\pi$, so $n=0$ and

$$\arccos\frac{E}{\Delta}=2\arctan\frac{E}{\gamma}. \tag{8}$$

Taking cosines gives $E/\Delta=(\gamma^2-E^2)/(\gamma^2+E^2)$, which rearranges to the cubic in equation (5). For $E\ll\Delta$ the left side of equation (8) is nearly $\pi/2$. The resonance supplies that phase when $\arctan(E/\gamma)=\pi/4$, at $E=\gamma$. A narrow level thus completes the round-trip phase long before the energy reaches the gap.

In time units, the transmission amplitude is $-1/(1-iE/\gamma)=-e^{i\delta}\cos\delta$, so its delay at the Fermi level is $\hbar\,d\delta/dE=\hbar/\gamma$. Freezing the scattering matrix is justified when this delay is short compared with $\hbar/\Delta$.

Three altered scattering matrices separate the ingredients, each with $\gamma=0.1\Delta$:

- **Everything frozen at $E=0$.** There is no reflection, and the transmission amplitude is $-1$ for both electron and hole. The condition becomes $2\arccos(E/\Delta)=\phi$ for $0\le\phi\le\pi$, which restores $\Delta\cos(\phi/2)$.
- **Energy-dependent $T(E)$, without the resonance phases.** Take real reflection $\sqrt{1-T}$ and imaginary transmission $i\sqrt T$. Because $T$ is even in $E$, $S^*(-E)S(E)=S^*(E)S(E)=1$. At $\phi=0$ the solution stays at $E=\Delta$. Lower transmission at $\pm E$ does not by itself pull the state down.
- **Transmission phase $\delta$, with $T$ forced to one.** At $\phi=0$ the condition is $\arccos(E/\Delta)=\arctan(E/\gamma)$, or $E/\Delta=\gamma/\sqrt{\gamma^2+E^2}$. For $\gamma\ll E$ this gives $E\simeq\sqrt{\gamma\Delta}$, still too high.

None of these three gives the linear dependence on $\gamma$. At $\phi=0$ it arises when one channel carries the phase $2\delta$, as in equation (8). For the symmetric level, the reflection $E/(E+i\gamma)$ and the transmission $-i\gamma/(E+i\gamma)$ add up to this phase in the even channel. The value of $T$ is not what matters: a level coupled to one lead only, with $\Gamma_L=2\gamma$ and $T=0$, has $A=\gamma$ and the same energy.

## How large the effect is

Consider a gate-tuned dot between niobium leads, with $\Delta=1.5$ meV as a rough gap and $\Gamma_L=\Gamma_R=\gamma=0.15$ meV. At $\phi=0$ the positive root of equation (2) is $X=1.4937$ meV. Equation (4) then gives

$$E=\frac{0.15\times1.5}{1.4937+0.15}\ \text{meV}=0.1369\ \text{meV},$$

or 33.1 GHz as $E/h$. A microwave that excites the junction from its ground state without changing its parity must create two such excitations, which without charging energy costs $2E$, or 66.2 GHz. The narrow formula gives $0.15/1.1=0.1364$ meV, low by 0.4% of the full result. The phase dependence is:

| $\phi$ (deg) | full $E$ (meV) | $\Delta\lvert\cos(\phi/2)\rvert$ (meV) |
|---:|---:|---:|
| 0 | 0.137 | 1.500 |
| 60 | 0.118 | 1.299 |
| 90 | 0.097 | 1.061 |
| 120 | 0.068 | 0.750 |
| 180 | 0 | 0 |

The transmission is 1 at the Fermi level but 0.55 at $E=0.137$ meV. The delay $\hbar/\gamma$ is 4.4 ps, ten times $\hbar/\Delta=0.44$ ps. Forcing unit transmission while keeping its phase would give 0.463 meV at $\phi=0$.

Doubling $\gamma$ at fixed $\Delta$ raises $E(\phi=0)$ by 85%. Doubling $\Delta$ at fixed $\gamma$ raises it by 4.5%. This is the quantitative sense in which the width sets the energy.

The location of the state changes as well. On resonance with equal widths, the eigenvalue of $G^{-1}$ that vanishes at the pole is $\lambda=E(1+\gamma/X)-\gamma\Delta c/X$. Near the pole, $G$ is the projector on its eigenvector divided by $\lambda'(E)$ times the distance from the pole. The total electron and hole probability on the level is therefore $W=1/\lambda'$. With $dX/dE=-E/X$,

$$\lambda'=1+\frac{\gamma}{X}+\frac{\gamma E^2}{X^3}-\frac{\gamma\Delta cE}{X^3}
=1+\frac{\gamma}{X}-\frac{E^2}{X^2},$$

where equation (4) replaced $\gamma\Delta c$ by $E(X+\gamma)$. Thus

$$W=\frac{X^2}{X^2-E^2+\gamma X}. \tag{9}$$

In the example $W=0.92$. At $\phi=0$, $\gamma/\Delta=0.01$, 1 and 10 give $E/\Delta=0.0099$, 0.544 and 0.981, with $W=0.99$, 0.56 and 0.037. As the resonance widens, the state moves from the level into the leads and its energy approaches the gap.

## What real devices change

Charging is the assumption most likely to fail. At particle-hole symmetry add $U(n_\uparrow-\tfrac12)(n_\downarrow-\tfrac12)$. Let $F>0$ be the pair amplitude on the level in the ground state, with its phase chosen to make it real. The mean occupations are one half, so the interaction energy to first order is $UF^2$. A spin-up excitation fills the state at $+E$, whose electron and hole weights are each $W/2$. It changes the two occupations by $+W/2$ and $-W/2$, and the pair amplitude to $F-W/2$. The energy difference gives

$$\frac{dE}{dU}=-\frac{W^2}{4}+\left(F-\frac W2\right)^2-F^2=-FW. \tag{10}$$

For the example at $\phi=0$, $F=0.434$ and the slope is $-0.397$. A strongly screened dot with $U=0.05$ meV is shifted by $-0.020$ meV, about 15% of $E$. Linear extrapolation reaches zero at $U=0.34$ meV. For an infinite gap the problem can be solved directly: the lowest even state has energy $U/4-\gamma c$ and the odd doublet $-U/4$, so $E=\gamma c-U/2$. The doublet becomes the ground state beyond $U=2\gamma c$.

Equation (10) concerns the parity-changing energy $E$ seen in tunnelling. With charging, the parity-conserving microwave transition is no longer $2E$. Creating both excitations leaves the occupations at one half and changes the pair amplitude to $F-W$, so its first-order shift is $U[(F-W)^2-F^2]=UW(W-2F)$. For $U=0.05$ meV in the example this is only $+0.002$ meV, while $2E$ falls by 0.040 meV. For an infinite gap the two even states lie at $U/4\pm\gamma c$, and the transition between them is $2\gamma c$ whatever $U$ is.

An ordinary small dot has $U$ of roughly 2 meV, far above either estimate. The chosen 0.05 meV is thus untypically small, and the energies above should not be applied to such a dot. Its charging energy must be included from the start. Widths of tenths of a meV are plausible for gated dots, but the gap at a real contact can be smaller than that of bulk niobium. A 10% smaller gap lowers $E(\phi=0)$ by only 0.0013 meV.

The other corrections, taken one at a time with the remaining settings fixed, are:

- **Temperature.** In thermal equilibrium the Fermi occupation at $E(\phi=0)$ is $1.3\times10^{-7}$ at 0.1 K but 0.41 at 4.2 K, where $k_BT=0.36$ meV exceeds $E$. Cooling adequate for a 1.5 meV excitation can be inadequate here: at 1 K the occupation would be $3\times10^{-8}$ for that excitation, but it is 0.17 for this one.
- **Detuning.** An offset $\varepsilon_0=0.05$ meV raises $E(\phi=0)$ by 0.0074 meV, about 5%.
- **Unequal widths.** With 0.20 and 0.10 meV, the energy at $\phi=\pi$ is 0.045 meV instead of zero. Equation (7) gives the same value, $0.05/1.1$ meV.
- **A neighbouring level.** A second level 3 meV away, with the same widths and the same relative coupling sign, shifts $E(\phi=0)$ by $-0.0004$ meV. With the opposite relative sign the two couplings cancel between the leads at $\phi=0$, and the shift vanishes.

## What to do about it

Measure the width of the normal-state resonance as well as its height. Superconductivity must be suppressed for this measurement, and $k_BT$ must be well below $\gamma$, or the peak shows thermal broadening. With niobium leads this is difficult for a narrow level. Warming the example above the critical temperature, about 9.3 K, would give an apparent half-width near 1.5 meV instead of 0.15 meV. A magnetic field avoids the heating but splits the level by spin: at 2 T and a g factor of 2, the low-temperature peak becomes two shallow, overlapping maxima of height 0.66. Read as one peak, they would give a half-width of 0.26 meV. The Zeeman splitting must therefore be small compared with $\gamma$ or be included in the fit. The 2 T is only an illustration: the field that quenches a niobium contact depends on the film and the field direction. Dots in InAs or InSb often have $|g|$ of order 10 or more; for $g=10$ at 2 T the peak separates fully, into maxima of height 0.51 at $\pm0.58$ meV. If charging is weak, insert the two widths, the detuning and the contact gap into equation (2), take its positive root, and obtain $E$ from equation (3).

If $\gamma$ and $|\varepsilon_0|$ are both much smaller than $\Delta$, equation (7) is enough for a first estimate. To bring the state near $\Delta|\cos(\phi/2)|$, widen the resonance until $\gamma\gg\Delta$ while keeping the two widths nearly equal and the level close to resonance; improving the symmetry of a narrow level will not do it. To obtain a low-energy state, make the barriers more opaque, but then the limit on $U$ tightens roughly in proportion to $\gamma$ and detuning must be controlled on the same scale.

A useful diagnostic is to vary the barriers at fixed gap, on resonance and at $\phi=0$. Equation (5) converts each measured $E$ into a half-width, which can be compared with the normal-state value. This works only while $E$ is clearly below the gap. For $\gamma=\Delta$, a 1% error in the gap changes the inferred half-width by less than 1%; for $\gamma=10\Delta$, the same error gives a value anywhere between about $8\Delta$ and $14.5\Delta$. A mismatch can come from charging, detuning, a nonzero phase, a wrong gap or an error in the normal-state width. Unequal widths alone do not cause one: at $\phi=0$, $A=\gamma$ whatever their ratio, so equation (5) still holds with $\gamma=(\Gamma_L+\Gamma_R)/2$. The numerical output gives most of the values used here to more digits.

## Calculated quantities

```
Nb gap, rough input: 1.500 meV
Gamma_L = Gamma_R: 0.150 meV; half-width gamma: 0.150 meV
gamma/Delta: 0.1000
E at phase 0: 0.13688 meV = 33.10 GHz (E/h)
X at phase 0: 1.49374 meV
Narrow formula at phase 0: 0.13636 meV
Normal transmission at E=0: 1.0000
Normal transmission at E: 0.5456
Weight on level: 0.9157
Resonance delay hbar/gamma: 4.388 ps
Gap time hbar/Delta: 0.439 ps
Phase (deg), full E, narrow formula, frozen-S E (meV):
    0  0.13688  0.13636  1.50000
   60  0.11843  0.11809  1.29904
   90  0.09661  0.09642  1.06066
  120  0.06825  0.06818  0.75000
  180  0.00000  0.00000  0.00000
Transmission-phase-only E, phase 0: 0.46263 meV
sqrt(gamma Delta): 0.47434 meV
Phase 0 scan: gamma/Delta, E/Delta, level weight:
   0.01  0.00990  0.99019
   0.10  0.09126  0.91573
   1.00  0.54369  0.56438
  10.00  0.98094  0.03707
gamma/Delta for E=Delta/2: 0.86603
E change when Delta doubles: 4.48 %
E change when gamma doubles: 84.85 %
Neglected effects, phase 0 unless stated:
Charging U, strongly screened input: 0.050 meV
Pair amplitude |F|: 0.4339; slope dE/dU: -0.3973
First-order charging shift: -0.01987 meV
U for E=0 by first-order extrapolation: 0.3445 meV
Ordinary small-dot U, rough input: 2.00 meV
At 0.1 K: kT=0.00862 meV, Fermi occupation=1.263e-07
At 4.2 K: kT=0.36193 meV, Fermi occupation=4.066e-01
Detuning 0.050 meV: E shift 0.00740 meV
Widths 0.20/0.10 meV, phase 180 deg: E 0.04547 meV
Neighbour at 3.0 meV, same parity: E shift -0.00040 meV
Neighbour at 3.0 meV, opposite parity: E shift -0.00000 meV
Gap reduced by 10 %: E shift -0.00127 meV
Lead-grid shift, step 0.20 to 0.15: 1.72e-08 meV
Largest pole/diagonalization difference: 5.28e-07 Delta
```
